# Why an edge dipole leaves distant monolayer bands almost unshifted

**Question**

At a bulk metal-semiconductor interface, a dipole layer adds a fixed step $\Delta$ to the band alignment, and the step is still there far from the interface. I want to apply the same correction to a monolayer contacted along its edge. An electron entering the monolayer crosses the same interfacial dipoles, so it should pick up the same step. Why would the bands 100 nm away not be shifted by $\Delta$? If they are not, how does the shift depend on distance, and does the edge dipole still matter for the contact?

**Answer**

The electron does pick up the step on crossing the dipoles. In bulk nothing takes it back, because an infinite dipole sheet has no field outside itself. The dipoles at a monolayer edge form a narrow strip, whose fringing field extends into the semiconductor and removes the step again over a short distance.

Let $x$ be the distance from the edge into the semiconductor, $y$ the height above the midplane of the layer, and $z$ the direction along the edge. I write $\phi$ for the change of potential caused by the dipole. Charges on the metal and bound polarization may respond; all other charges are held fixed until carriers are considered below. A dipole pointing away from the metal raises $\phi$ and lowers the electron energy $-e\phi$. Reversing it changes only the sign.

**Sheet and line compared**

A point dipole $m$ along $x$ has the potential $mx/(4\pi\varepsilon r^3)$. For an infinite sheet with moment $\tau$ per area, sum over rings of radius $r$:

$$\phi=\frac{\tau x}{4\pi\varepsilon}\int_0^\infty\frac{2\pi r\,dr}{(x^2+r^2)^{3/2}}=\frac{\tau x}{2\varepsilon}\left[-\frac{1}{\sqrt{x^2+r^2}}\right]_0^\infty=\frac{\tau}{2\varepsilon}\frac{x}{|x|}.$$

The potential is constant on each side, and the step is $\Delta=\tau/\varepsilon$ at any distance.

For a line with moment $p$ per length, put $\rho^2=x^2+y^2$ and let the line run from $z=-W/2$ to $W/2$. Since $\frac{d}{dz}\frac{z}{\sqrt{\rho^2+z^2}}=\frac{\rho^2}{(\rho^2+z^2)^{3/2}}$, the potential on the central plane $z=0$ is

$$\phi=\frac{px}{4\pi\varepsilon}\int_{-W/2}^{W/2}\frac{dz}{(\rho^2+z^2)^{3/2}}=\frac{px}{2\pi\varepsilon\rho^2}\,\frac{W/2}{\sqrt{\rho^2+W^2/4}}.$$

For $W\to\infty$ the last factor is 1. With $x=\rho\cos\theta$,

$$\phi=\frac{p\cos\theta}{2\pi\varepsilon\rho}.$$

This is the inverse-distance law. Beyond the length of a finite line, $\rho\gg W$, the last factor becomes $W/(2\rho)$ and the fall steepens to $1/\rho^2$. This is the law for the bare dipoles; a grounded metal of finite size can take up a net charge, which makes the fall at such distances slower.

**From the line back to the sheet**

Give the strip a height $t=2b$. Summing line dipoles with $p=\tau\,dy$ gives, on the midplane,

$$\phi=\int_{-b}^{b}\frac{\tau x\,dy}{2\pi\varepsilon(x^2+y^2)}=\frac{\Delta}{\pi}\arctan\frac{b}{x}.$$

Now let the strip lie against a grounded metal whose flat face fills the plane $x=0$. Each charge has an image of opposite sign at the mirrored position. For a dipole normal to the face, both the sign and the order of the two charges are reversed, so the image dipole points the same way and the potential doubles:

$$\phi=\frac{2\Delta}{\pi}\arctan\frac{b}{x}.$$

At $x\to0^+$ this equals $\Delta$, the full step. For $b\to\infty$ it is $\Delta$ at every $x$, which is the bulk result. For $x\gg b$ it is $\Delta t/(\pi x)$. What matters is whether the observer is near or far compared with the height of the strip.

**The monolayer's own polarizability**

The layer itself guides electric flux. Let its permittivity be $\varepsilon_\parallel$ in the plane and $\varepsilon_\perp$ out of it, with $\varepsilon_{\rm out}$ on both sides. Just outside the dipoles, $\phi(0,y)=\Delta$ for $|y|<b$ and zero on the rest of the metal face. Define $\phi_q(y)=\int_0^\infty\phi\sin(qx)\,dx$. Two integrations by parts, with $\phi$ and its slope vanishing at infinity, give

$$\int_0^\infty\frac{\partial^2\phi}{\partial x^2}\sin(qx)\,dx=q\,\phi(0,y)-q^2\phi_q .$$

Inside the layer, $\varepsilon_\parallel\partial_x^2\phi+\varepsilon_\perp\partial_y^2\phi=0$ becomes

$$\phi_q''=s^2q^2\left(\phi_q-\frac{\Delta}{q}\right),\qquad s=\sqrt{\varepsilon_\parallel/\varepsilon_\perp}.$$

The solution even in $y$ is $\phi_q=\Delta/q+A\cosh(sqy)$. Outside, the boundary value is zero, so $\phi_q''=q^2\phi_q$ and the decaying solution is $Be^{-q|y|}$. Continuity of the potential and of the normal displacement at $y=b$ requires

$$\frac{\Delta}{q}+A\cosh(sqb)=Be^{-qb},\qquad \varepsilon_\perp sqA\sinh(sqb)=-\varepsilon_{\rm out}qBe^{-qb}.$$

With $g=\varepsilon_\perp s/\varepsilon_{\rm out}=\sqrt{\varepsilon_\parallel\varepsilon_\perp}/\varepsilon_{\rm out}$, the second condition reads $Be^{-qb}=-gA\sinh(sqb)$. Inserting it in the first gives

$$A=-\frac{\Delta}{qD},\qquad D(q)=\cosh(sqb)+g\sinh(sqb).$$

On the midplane, therefore, $\phi_q(0)=\Delta F(q)$ with $F=(1-1/D)/q$. The inverse transform is $\phi=(2/\pi)\int_0^\infty\phi_q\sin(qx)\,dq$. Using $\int_0^\infty\sin(qx)\,dq/q=\pi/2$,

$$\phi(x,0)=\Delta\left[1-\frac{2}{\pi}\int_0^\infty\frac{\sin(qx)}{q\,D(q)}\,dq\right].$$

If all permittivities are equal, $D=e^{qb}$, the integral is $\arctan(x/b)$, and the earlier strip formula returns.

For large $x$, integrate by parts:

$$\int_0^\infty F\sin(qx)\,dq=\frac{F(0)}{x}+\frac1x\int_0^\infty F'\cos(qx)\,dq .$$

Two further integrations by parts show that the last term is of order $1/x^3$, because $F$ is smooth for $q\ge0$. At small $q$, $D=1+gsqb+O(q^2)$, so $F(0)=gsb=\varepsilon_\parallel b/\varepsilon_{\rm out}$. Hence

$$\phi\simeq\frac{\Delta\,t^*}{\pi x},\qquad t^*=\frac{\varepsilon_\parallel}{\varepsilon_{\rm out}}\,t,\qquad x\gg t^*.$$

For a given step, polarizability lengthens the reach but leaves the power at $-1$. The out-of-plane permittivity drops out at this order.

**Numbers for a MoS2-like layer**

Take rough values for monolayer MoS2 in SiO2: $t=0.65$ nm, relative permittivities $\varepsilon_\parallel=15$, $\varepsilon_\perp=6$ and $\varepsilon_{\rm out}=3.9$. Choose a dipole that raises the electron energy by 0.50 eV. It points towards the metal, so its step in $\phi$ is negative; in the numbers and the tunnelling formula below, $\Delta$ means the magnitude of the step. Then

$$t^*=\frac{15}{3.9}\times0.65\ \text{nm}=2.50\ \text{nm},\qquad \frac{e\Delta\,t^*}{\pi}=398\ \text{meV nm}.$$

| $x$ (nm) | full integral (meV) | $1/x$ law (meV) | bulk sheet (meV) |
|---|---|---|---|
| 1 | 235 | 398 | 500 |
| 10 | 38.9 | 39.8 | 500 |
| 100 | 3.98 | 3.98 | 500 |

Half of the step is gone at about 0.9 nm. At 100 nm the remaining shift is below 1% of the step and well below $k_BT=25.9$ meV at 300 K. Without the extra polarizability of the layer it would be 1.03 meV.

**When the inverse law changes**

*Finite metal height.* Let the metal occupy $x<0$, $|y|<H$, with the layer at mid-height. The map

$$x+iy=-iC\left[w\sqrt{1-w^2}+\arcsin w\right],\qquad C=\frac{2H}{\pi},$$

takes the upper half of the $w$-plane to the space outside the metal. Its derivative is $-2iC\sqrt{1-w^2}$: imaginary for real $|w|<1$, which gives the vertical face, and real for real $|w|>1$, which gives the horizontal surfaces. The axis ahead of the metal is $w=iv$, where

$$\frac{x}{C}=v\sqrt{1+v^2}+\operatorname{arsinh}v .$$

Near $w=0$ lengths are stretched by $2C$, so a narrow strip has half-width $b/(2C)$ in the $w$-plane. The tall-face formula there gives $\phi\simeq(2\Delta/\pi)\,b/(2Cv)$ for a uniform medium. Compared with $2\Delta b/(\pi x)$, this is larger by the factor $x/(2Cv)$. Close to the face, $x\simeq2Cv$ and the factor is 1. For $x\gg H$, $v\simeq\sqrt{x/C}$ and $\phi\propto x^{-1/2}$. A thin coplanar metal thus gives a slower decay than $1/x$, though still a decay to zero.

*Back gate.* A grounded plane at depth $d$, reached by the tall metal face, adds an opposite image dipole at depth $2d$. Then $1/x$ is replaced by

$$\frac1x-\frac{x}{x^2+4d^2}=\frac1x\,\frac{4d^2}{x^2+4d^2},$$

which falls as $1/x^3$ for $x\gg d$.

For a metal 50 nm high, a contact 1000 nm wide and a gate 300 nm deep, the factors at 100 nm are 1.51 for height, 0.98 for width and 0.97 for the gate. Treating the layer's far field as that of a line dipole and multiplying the separate factors gives an estimate of 5.7 meV, again far below 500 meV. It is somewhat high, because the gate factor assumes a metal face that reaches the gate; a gate below a thin metal reduces the shift more.

*Mobile carriers.* For a non-degenerate sheet density $n$, a small potential changes the sheet charge by $\sigma=-e^2n\phi/(k_BT)$. A sheet charge $\sigma_q$ produces a potential $\sigma_q/(2\varepsilon_{\rm out}q)$, since the displacement jumps by $2\varepsilon_{\rm out}q\phi_q$ across it. (Here $\varepsilon_{\rm out}$ is the absolute permittivity.) With $\phi_q^0$ the transform without carriers,

$$\phi_q=\phi_q^0-\frac{q_s}{q}\phi_q\ \Rightarrow\ \phi_q=\frac{q}{q+q_s}\phi_q^0,\qquad q_s=\frac{e^2n}{2\varepsilon_{\rm out}k_BT}.$$

Far away $\phi_q^0$ may be replaced by its value at $q=0$. Writing $q/(q+q_s)=1-q_s/(q+q_s)$ and using $\int_0^\infty\sin(qx)\,dq=1/x$, understood with a vanishing convergence factor, shows that the $1/x$ result is multiplied by

$$1-u f(u),\qquad u=q_sx,\qquad f(u)=\int_0^\infty\frac{\sin k}{k+u}\,dk .$$

Repeated integration by parts gives $f=1/u-2/u^3+\dots$, so the factor tends to $2/u^2$ and the shift falls as $1/x^3$. At 100 nm, $u=1$ corresponds to $1.1\times10^{10}$ cm$^{-2}$. The factor is 0.41 for $10^{10}$ cm$^{-2}$ and 0.022 for $10^{11}$ cm$^{-2}$. These are linear-response estimates for a density that is uniform up to the metal; behind a Schottky barrier the carriers are pushed away from the edge, and inside the depleted region they screen much less. Closer to the edge, where the shift exceeds $k_BT$, the response is nonlinear, and this can also change the shift at 100 nm by some tens of per cent.

Carriers also limit what "distant alignment" can mean. In a neutral doped region, the doping fixes the band edge relative to the Fermi level, in bulk and in a monolayer alike. The contrast between sheet and line concerns the depleted region before that.

**What the edge dipole still does**

The local barrier remains. In the example, suppose the distant conduction-band edge lies 0.50 eV above the Fermi level without the dipole. The dipole then adds a spike next to the metal. A bulk sheet would instead, with all other charges held fixed, raise the band edge by another 0.50 eV at every distance. If the depleted region ends in a neutral doped region, the charges there adjust and this shift falls to zero across the depleted region.

Because the spike is narrow, electrons can tunnel through it. Measure energy $E$ from the distant band edge, let $U(x)$ be the spike, and use the WKB transmission

$$T(E)=\exp\left[-\frac2\hbar\int_{U>E}\sqrt{2m(U-E)}\,dx\right],$$

with $T=1$ above the top. An effective spike height follows from the thermal average:

$$e^{-U_{\rm eff}/k_BT}=\int_0^{e\Delta}T(E)e^{-E/k_BT}\frac{dE}{k_BT}+e^{-e\Delta/k_BT}.$$

For $m=0.5\,m_e$ this gives $U_{\rm eff}\approx0.22$ eV. The edge dipole therefore still reduces the current strongly, although it barely moves the distant bands. WKB omits a prefactor: at $E=0.15$ eV it gives $T=0.012$, while a numerical scattering solution, with a flat metal band starting 1 eV below the distant band edge and the same mass, gives 0.018. The image force is also omitted. Its energy $e^2/(16\pi\varepsilon_{\rm out}x)$ is 92 meV at 1 nm if the SiO2 permittivity is used, which is not small beside the 235 meV shift there. Including it with that permittivity in the WKB integral lowers $U_{\rm eff}$ to about 0.12 eV. The layer's own polarizability weakens the image force close to the metal, so for this mass the value should lie between 0.12 and 0.22 eV; the reduction of the current is still strong.

**How far this carries over to a device**

The permittivities and mass are rough typical values for MoS2; the 0.50 eV step is a chosen input. The sharp-edged continuum model is only indicative within about one layer thickness of the metal. The distant shift depends strongly on the assumption of depletion. With the band edge 0.50 eV above the Fermi level, the thermal density is about $4\times10^4$ cm$^{-2}$, so the undoped example is consistent. A layer with $10^{11}$ cm$^{-2}$ mobile carriers reaching right up to the metal would have its 4 meV shift at 100 nm cut to about 0.1 meV. If the same layer keeps the 0.50 eV barrier at the metal, 100 nm still lies largely inside the depleted region, and the shift falls only to about 2.7 meV. The geometry matters too: where a metal overlaps the layer from above, the dipoles cover an area, and well inside the overlap the sheet result applies, not the line result.

For an edge contact to a depleted layer, then, shift the barrier right at the metal by the full step $\Delta$, and the bands beyond it by the decaying profile $\phi(x)$. The numerical output below lists the values at further distances.

## Numbers as computed

```
INPUTS (rough typical values)
layer thickness t = 0.65 nm
relative permittivity in-plane = 15.0
relative permittivity out-of-plane = 6.0
relative permittivity of SiO2 around the layer = 3.9
interface step Delta = 0.50 eV
temperature = 300 K, kT = 25.85 meV
electron mass = 0.50 m_e, valleys = 2
metal height = 50 nm, width = 1000 nm
back-gate depth = 300 nm
distant band edge above Fermi level = 0.50 eV
BAND SHIFT, tall metal face, depleted layer
effective height t_eff = 2.50 nm
coefficient Delta*t_eff/pi = 397.9 meV nm
x = 1 nm: monolayer 234.68 meV, 1/x law 397.89 meV, bulk sheet 500 meV
x = 3 nm: monolayer 113.02 meV, 1/x law 132.63 meV, bulk sheet 500 meV
x = 10 nm: monolayer 38.85 meV, 1/x law 39.79 meV, bulk sheet 500 meV
x = 30 nm: monolayer 13.22 meV, 1/x law 13.26 meV, bulk sheet 500 meV
x = 100 nm: monolayer 3.98 meV, 1/x law 3.98 meV, bulk sheet 500 meV
x = 300 nm: monolayer 1.33 meV, 1/x law 1.33 meV, bulk sheet 500 meV
distance where shift is Delta/2 = 0.89 nm
local exponent near 100 nm = -0.9995
without layer polarizability, shift at 100 nm = 1.03 meV
NEGLECTED EFFECTS
factor at 100 nm from finite metal height = 1.510
factor at 100 nm from back gate = 0.973
factor at 100 nm from finite contact width = 0.981
shift at 100 nm times these three factors (estimate) = 5.73 meV
carrier density giving u = 1 at 100 nm = 1.11e+10 cm^-2
carrier factor at 100 nm for 1e+10 cm^-2 = 0.4088
carrier factor at 100 nm for 1e+11 cm^-2 = 0.0220
thermal carrier density far from edge = 4.30e+04 cm^-2
edge field on midplane = 4.29 MV/cm
image-force energy at 1 nm, SiO2 value = 92 meV
transmission at 0.15 eV: WKB = 1.19e-02, numerical = 1.80e-02
effective height of edge spike with tunnelling = 0.224 eV
```
